# Born series convergence for the Coulomb resolvent at negative and complex energies: a program that tests the result

```python
# Result under test (hartree atomic units, H = T - Z/r, E = -k^2/2, Re k > 0):
# the kernel K = G0 V, G0 = (E-T)^-1, has eigenvalues eta_n = Z/(n k), n > l, and
# eigenfunctions S_nl = sqrt((n-l-1)!/(n+l)!) x^(l+1) e^(-x/2) L_(n-l-1)^(2l+1)(x),
# x = 2kr, int S S'/r dr = delta. Born terms B_m = G0 (V G0)^m equal
# -sum_n eta_n^m |S_n><S_n|/(n k); the series converges iff |Z|/((l+1)|k|) < 1.
# g_l is the radial kernel of (T + k^2/2)^-1, f the 1s state, c_n = <S_n0|f>.
# Independent road: Legendre-Gauss-Lobatto collocation, quadrature, sympy.
import numpy as np
import sympy as sp
from math import factorial
from scipy.special import (roots_jacobi, eval_legendre, eval_genlaguerre,
                           ive, kve, polygamma)
from scipy.integrate import quad
from scipy.constants import physical_constants

hartree_eV = physical_constants["Hartree energy in eV"][0]
Z = 3.0
E1 = -Z**2 / 2
E2 = -Z**2 / 8

def close(a, b, tol=1e-8):
    return abs(a - b) <= tol * abs(b)

# symbolic: differential equation and 1/r-orthonormality
rs, ks, xs = sp.symbols("r k x", positive=True)
for l in range(3):
    polys = {n: sp.expand(sp.assoc_laguerre(n - l - 1, 2 * l + 1, xs))
             for n in range(l + 1, 5)}
    for n, p in polys.items():
        u = (xs**(l + 1) * p).subs(xs, 2 * ks * rs) * sp.exp(-ks * rs)
        res = (-sp.diff(u, rs, 2) / 2 + l * (l + 1) * u / (2 * rs**2)
               + ks**2 * u / 2 - n * ks * u / rs)
        assert sp.simplify(sp.expand(res * sp.exp(ks * rs))) == 0
        for n2, p2 in polys.items():
            integrand = sp.Poly(sp.expand(xs**(2 * l + 1) * p * p2), xs)
            val = sum(c * sp.factorial(j[0]) for j, c in integrand.terms())
            expected = sp.factorial(n + l) / sp.factorial(n - l - 1) if n == n2 else 0
            assert val == expected

def sturmian(n, l, k, r):
    x = 2 * k * r
    return (np.sqrt(factorial(n - l - 1) / factorial(n + l)) * x**(l + 1)
            * np.exp(-x / 2) * eval_genlaguerre(n - l - 1, 2 * l + 1, x))

def free_kernel(l, k, a, b):
    lo, hi = min(a, b), max(a, b)
    return (2 * np.sqrt(a * b) * ive(l + .5, k * lo) * kve(l + .5, k * hi)
            * np.exp(-k * (hi - lo)))

# Weinberg integral equation by quadrature
for n, l in [(1, 0), (3, 0), (2, 1), (4, 2)]:
    for r0 in (0.3, 1.7):
        fun = lambda y: Z * free_kernel(l, 2.4, r0, y) * sturmian(n, l, 2.4, y) / y
        val = (quad(fun, 0, r0, epsabs=1e-12)[0]
               + quad(fun, r0, 30, epsabs=1e-12, limit=200)[0])
        assert abs(val - Z / (n * 2.4) * sturmian(n, l, 2.4, r0)) < 1e-9

# completeness: k^2 * int int g_l^2/(r r') against sum_{n>l} 1/n^2
def hilbert_schmidt(l):
    to, wo = np.polynomial.legendre.leggauss(200)
    ti, wi = np.polynomial.legendre.leggauss(60)
    total = 0.0
    for t, wt in zip((to + 1) / 2, wo / 2):
        y = 2 * t / (1 - t)
        cut = min(y, 20.0)
        s = cut * (ti + 1) / 2
        inner = cut / 2 * np.sum(wi * ive(l + .5, y - s)**2 * np.exp(-2 * s))
        total += wt * 2 / (1 - t)**2 * 8 * kve(l + .5, y)**2 * inner
    return total

print(f"Z = {Z:.0f}; E1 = {E1:.4f} hartree = {E1*hartree_eV:.3f} eV")
print(f"E2 = {E2:.4f} hartree = {E2*hartree_eV:.3f} eV")
for l in range(3):
    hs, series = hilbert_schmidt(l), float(polygamma(1, l + 1))
    assert close(hs, series, 1e-7)
    print(f"l={l}: k^2 Tr A^2 = {hs:.8f}, sum 1/n^2 = {series:.8f} (pure numbers)")

# collocation grid; vectors hold sqrt(weight) * u(r)
N, R = 140, 40.0
x = np.concatenate(([-1.0], roots_jacobi(N - 1, 1, 1)[0], [1.0]))
P = eval_legendre(N, x)
w = R / (N * (N + 1) * P**2)
dx = x[:, None] - x[None, :] + np.eye(N + 1)
D = P[:, None] / (P[None, :] * dx)
np.fill_diagonal(D, 0.0)
D[0, 0], D[-1, -1] = -N * (N + 1) / 4, N * (N + 1) / 4
D *= 2 / R
sw = np.sqrt(w[1:-1])
r = R * (x[1:-1] + 1) / 2
T0 = (0.5 * D.T @ (w[:, None] * D))[1:-1, 1:-1] / np.outer(sw, sw)
eye = np.eye(N - 1)
kinetic = lambda l: T0 + np.diag(l * (l + 1) / (2 * r**2))
coulomb = lambda z: np.diag(-z / r)
G0 = lambda E, l: np.linalg.inv(E * eye - kinetic(l))
print(f"grid: polynomial degree {N}, box radius {R:.0f} bohr")

def born(E, l, V, f, M):
    g = G0(E, l)
    v = g @ f
    terms = [f @ v]
    for _ in range(M):
        v = g @ (V @ v)
        terms.append(f @ v)
    return np.array(terms)

def direct(E, l, V, f):
    return f @ np.linalg.solve(E * eye - kinetic(l) - V, f)

def weinberg(E, l):
    ev = np.linalg.eigvals(G0(E, l) @ coulomb(Z))
    return ev[np.argsort(-abs(ev))]

# spectrum of K and count of levels below E
for k in (4.0, 2.4, 1.2):
    for l in range(3):
        ev = weinberg(-k * k / 2, l)
        for j in range(4):
            assert close(ev[j], Z / ((l + 1 + j) * k))
        levels = np.linalg.eigvalsh(kinetic(l) + coulomb(Z))
        assert close(levels[0], -Z**2 / (2 * (l + 1)**2))
        assert np.sum(levels < -k * k / 2) == max(0, int(Z / k) - l) == np.sum(ev.real > 1)
    ev = weinberg(-k * k / 2, 0).real
    print(f"k={k} 1/bohr, E={-k*k/2:.3f} hartree={-k*k/2*hartree_eV:.2f} eV, "
          f"eta1..3 = {ev[0]:.6f} {ev[1]:.6f} {ev[2]:.6f}")

f_fun = lambda y: 2 * Z**1.5 * y * np.exp(-Z * y)
f = sw * f_fun(r)

def overlap(n, k):
    if n == 1:
        return 8 * k * Z**1.5 / (Z + k)**3
    s = (Z + k) / (2 * k)
    return (2 * Z**1.5 / (2 * k)**2 * np.sqrt(n) * (s - 1)**(n - 2)
            * s**(-n - 2) * (Z / k - n))

ns = np.arange(1, 61)
for k in (4.0, 2.4):
    E, eta = -k * k / 2, Z / k
    for n in range(1, 6):
        q = quad(lambda y: f_fun(y) * sturmian(n, 0, k, y), 0, 20,
                 epsabs=1e-13, limit=200)[0]
        assert abs(q - overlap(n, k)) < 1e-10
    c = np.array([overlap(int(n), k) for n in ns])
    exact = 1 / (E - E1)
    assert close(-np.sum(c**2 / (ns * k - Z)), exact, 1e-12)
    assert close(direct(E, 0, coulomb(Z), f), exact)
    t = born(E, 0, coulomb(Z), f, 120)
    for m in (0, 1, 2, 5, 20):
        assert close(t[m], -np.sum((Z / (ns * k))**m * c**2 / (ns * k)))
    assert np.all(t < 0) and close(t[41] / t[40], eta)
    g = G0(E, 0)
    op = g.copy()
    for m in range(12):
        assert np.linalg.norm(op, 2) <= 2 / k**2 * eta**m
        op = g @ coulomb(Z) @ op
    print(f"k={k}: c1..3 = {c[0]:.6f} {c[1]:.6f} {c[2]:.6f} bohr^1/2; pole lambda1 = {1/eta:.4f}")
    print(f"  exact <f|G|f> = {exact:.6f}; c1^2/k = {c[0]**2/k:.6f} (1/hartree)")
    for m in (0, 1, 2, 3, 5, 10, 20):
        print(f"  m={m}: term {t[m]:.6f}, partial sum {t[:m+1].sum():.6f} (1/hartree)")
    print(f"  term ratio m=41/40: {t[41]/t[40]:.6f}")
    if eta < 1:
        assert close(t.sum(), exact)
        rem = -c[0]**2 * eta**21 / (k * (1 - eta))
        assert close(exact - t[:21].sum(), rem, 1e-5)   # n=2 part is down by 2^-21
        print(f"  remainder after m=20: {exact-t[:21].sum():.4e}, predicted {rem:.4e} (1/hartree)")
    else:
        assert exact > 0 and t.sum() < -1e6

# at the ground energy the terms approach a constant
t = born(E1, 0, coulomb(Z), f, 40)
assert close(t[40], -1 / Z**2)
print(f"k={Z}: term m=40 = {t[40]:.6f}, -1/Z^2 = {-1/Z**2:.6f} (1/hartree)")

# p wave with the 2p state
fp = sw * np.sqrt(Z**5 / 24) * r**2 * np.exp(-Z * r / 2)
t = born(-2.4**2 / 2, 1, coulomb(Z), fp, 70)
assert close(t.sum(), 1 / (-2.4**2 / 2 - E2))
print(f"p wave k=2.4: Born sum {t.sum():.6f}, exact {1/(-2.4**2/2-E2):.6f} (1/hartree)")
t = born(-1.2**2 / 2, 1, coulomb(Z), fp, 61)
assert close(t[61] / t[60], Z / (2 * 1.2))
print(f"p wave k=1.2: term ratio {t[61]/t[60]:.6f}")

# repulsive charge: no bound state, same limit
assert np.linalg.eigvalsh(T0 + coulomb(-Z))[0] > 0
for k in (4.0, 2.4):
    c = np.array([overlap(int(n), k) for n in ns])
    d = direct(-k * k / 2, 0, coulomb(-Z), f)
    t = born(-k * k / 2, 0, coulomb(-Z), f, 120)
    assert close(d, -np.sum(c**2 / (ns * k + Z))) and close(t[41] / t[40], -Z / k)
    assert close(t.sum(), d) == (k > Z)
    print(f"Z=-3 k={k}: <f|G|f> = {d:.6f} 1/hartree, ratio {t[41]/t[40]:.6f}, "
          f"sum to m=20 {t[:21].sum():.6f}")

# complex energies, and the witness vector S_10/r at real and complex energy
for E in (3 + 6j, -1 + 3j, -2.88 + 0j):
    k = np.sqrt(-2 * E)
    ev = weinberg(E, 0)
    for j in range(3):
        assert close(ev[j], Z / ((j + 1) * k), 1e-7)
    s1 = sw * 2 * k * r * np.exp(-k * r)
    g = G0(E, 0)
    v = g @ (s1 / r)
    for _ in range(20):
        v = g @ (coulomb(Z) @ v)
    target = -(Z / k)**20 * s1 / k
    assert np.linalg.norm(v - target) < 1e-8 * np.linalg.norm(target)
    t = born(E, 0, coulomb(Z), f, 200)
    assert close(t[46] / t[45], Z / k)
    assert close(t.sum(), 1 / (E - E1)) == (abs(E) > -E1)
    if E.imag:
        print(f"E={E:.0f} hartree, |E|={abs(E):.4f}, k={k:.4f} 1/bohr, |eta1|={abs(ev[0]):.6f}")
        print(f"  exact {1/(E-E1):.6f}, sum to m=200 {t.sum():.6g} (1/hartree)")

# state orthogonal to S_10, and the subtracted potential, at k = 2.4
k = 2.4
E = -k * k / 2
slope = (Z + k) / 3
fo = sw * r * (1 - slope * r) * np.exp(-Z * r)
fo /= np.linalg.norm(fo)
t = born(E, 0, coulomb(Z), fo, 60)
d = direct(E, 0, coulomb(Z), fo)
assert close(t.sum(), d)
print(f"state r(1-a r)exp(-Zr), a={slope:.4f} 1/bohr: Born {t.sum():.6f}, direct {d:.6f} (1/hartree)")
a = sw * sturmian(1, 0, k, r) / r
Vsub = coulomb(Z) + Z * np.outer(a, a)
radius = max(abs(np.linalg.eigvals(G0(E, 0) @ Vsub)))
assert close(radius, Z / (2 * k))
t = born(E, 0, Vsub, f, 80)
pole = -(Z / k) * overlap(1, k)**2 / (k - Z)
assert close(t.sum() + pole, 1 / (E - E1))
print(f"subtracted kernel k={k}: spectral radius {radius:.6f}")
print(f"  Born sum {t.sum():.6f} + pole term {pole:.6f} = {t.sum()+pole:.6f} (1/hartree)")
print("tests ok")
```

It prints:

```
Z = 3; E1 = -4.5000 hartree = -122.451 eV
E2 = -1.1250 hartree = -30.613 eV
l=0: k^2 Tr A^2 = 1.64493407, sum 1/n^2 = 1.64493407 (pure numbers)
l=1: k^2 Tr A^2 = 0.64493407, sum 1/n^2 = 0.64493407 (pure numbers)
l=2: k^2 Tr A^2 = 0.39493407, sum 1/n^2 = 0.39493407 (pure numbers)
grid: polynomial degree 140, box radius 40 bohr
k=4.0 1/bohr, E=-8.000 hartree=-217.69 eV, eta1..3 = 0.750000 0.375000 0.250000
k=2.4 1/bohr, E=-2.880 hartree=-78.37 eV, eta1..3 = 1.250000 0.625000 0.416667
k=1.2 1/bohr, E=-0.720 hartree=-19.59 eV, eta1..3 = 2.500000 1.250000 0.833333
k=4.0: c1..3 = 0.484772 -0.489694 0.154221 bohr^1/2; pole lambda1 = 1.3333
  exact <f|G|f> = -0.285714; c1^2/k = 0.058751 (1/hartree)
  m=0: term -0.090796, partial sum -0.090796 (1/hartree)
  m=1: term -0.055816, partial sum -0.146611 (1/hartree)
  m=2: term -0.037390, partial sum -0.184001 (1/hartree)
  m=3: term -0.026398, partial sum -0.210399 (1/hartree)
  m=5: term -0.014166, partial sum -0.243755 (1/hartree)
  m=10: term -0.003310, partial sum -0.275788 (1/hartree)
  m=20: term -0.000186, partial sum -0.285155 (1/hartree)
  term ratio m=41/40: 0.750000
  remainder after m=20: -5.5894e-04, predicted -5.5894e-04 (1/hartree)
k=2.4: c1..3 = 0.633581 -0.298673 -0.094836 bohr^1/2; pole lambda1 = 0.8000
  exact <f|G|f> = 0.617284; c1^2/k = 0.167260 (1/hartree)
  m=0: term -0.187133, partial sum -0.187133 (1/hartree)
  m=1: term -0.221223, partial sum -0.408356 (1/hartree)
  m=2: term -0.268824, partial sum -0.677180 (1/hartree)
  m=3: term -0.331309, partial sum -1.008489 (1/hartree)
  m=5: term -0.512226, partial sum -1.931938 (1/hartree)
  m=10: term -1.557901, partial sum -7.171091 (1/hartree)
  m=20: term -14.507505, partial sum -71.920230 (1/hartree)
  term ratio m=41/40: 1.250000
k=3.0: term m=40 = -0.111111, -1/Z^2 = -0.111111 (1/hartree)
p wave k=2.4: Born sum -0.569801, exact -0.569801 (1/hartree)
p wave k=1.2: term ratio 1.250000
Z=-3 k=4.0: <f|G|f> = -0.057031 1/hartree, ratio -0.750000, sum to m=20 -0.057111
Z=-3 k=2.4: <f|G|f> = -0.086686 1/hartree, ratio -1.250000, sum to m=20 -8.146411
E=3+6j hartree, |E|=6.7082, k=1.9257-3.1158j 1/bohr, |eta1|=0.819036
  exact 0.081301-0.065041j, sum to m=200 0.0813008-0.0650407j (1/hartree)
E=-1+3j hartree, |E|=3.1623, k=2.0402-1.4705j 1/bohr, |eta1|=1.192906
  exact 0.164706-0.141176j, sum to m=200 -5.80783e+14+4.62897e+14j (1/hartree)
state r(1-a r)exp(-Zr), a=1.8000 1/bohr: Born -0.347066, direct -0.347066 (1/hartree)
subtracted kernel k=2.4: spectral radius 0.625000
  Born sum -0.219017 + pole term 0.836301 = 0.617284 (1/hartree)
tests ok
```
